# Hafnium dioxide film density from the Cu K-alpha critical angle: a numerical check

```python
# Result under test: the mass density of an HfO2 film from its X-ray critical angle,
#   rho = pi * theta_c^2 * M / (r_e * lambda^2 * N_A * F),  F = f1(Hf) + 2 f1(O),
# and the claim that using f1(Hf) = Z = 72 instead of Z + f' (f' < 0) gives too low a density.
# theta_c: grazing critical angle (theta_c^2 = 2 delta), M: molar mass, r_e: classical
# electron radius, lambda: wavelength, f': dispersion correction, f'': absorptive part.
# Hf dispersion values, edge energies and oscillator strengths are rough typical inputs.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp

r_e = sc.physical_constants["classical electron radius"][0]
wavelength = 0.1542e-9
photon_keV = sc.h * sc.c / wavelength / sc.e / 1e3
k0 = 2 * np.pi / wavelength
Z_hf, Z_o = 72, 8
M_hf, M_o = 178.49e-3, 16.00e-3          # kg/mol
M = M_hf + 2 * M_o
fp_hf, fpp_hf = -6.0, 5.0
F_disp = Z_hf + fp_hf + 2 * Z_o
F_Z = Z_hf + 2 * Z_o


def density(theta, F, molar_mass=M):
    """Mass density in kg/m^3 from the critical angle in rad."""
    return np.pi * theta**2 * molar_mass / (r_e * wavelength**2 * sc.N_A * F)


# --- Driven electron: time-domain response relative to a free electron ---
edge_L3 = 9.6
w = photon_keV / edge_L3                 # drive frequency in units of the resonance
damping = 0.02
period = 2 * np.pi / w
start = 160 * period
times = start + np.arange(2000) * (20 * period / 2000)
sol = solve_ivp(lambda t, y: [y[1], -y[0] - damping * y[1] - np.cos(w * t)],
                (0, start + 20 * period), [0.0, 0.0], method="DOP853",
                t_eval=times, rtol=1e-8, atol=1e-10)
response_time = w**2 * 2 * np.mean(sol.y[0] * np.cos(w * times))
response_formula = w**2 / (w**2 - 1)
# The small damping alters the response by a few parts in a thousand.
assert abs(response_time / response_formula - 1) < 0.01
assert response_time < 0

# --- Shell model of f': spectrum falling as a power of energy above each edge ---
power = 2.5
shells = {"K": (65.4, 1.0), "L1": (11.3, 1.0), "L2": (10.7, 1.2),
          "L3": (edge_L3, 2.4), "M": (2.0, 14.0)}   # edge in keV, oscillator strength


def shell_formula(x):
    a = (power - 1) / 2
    return float(mp.re(mp.hyp2f1(1, a, a + 1, x**2)))


def shell_quadrature(x):
    if x < 1:
        value = quad(lambda u: u**(2 - power) / (u**2 - x**2), 1, np.inf)[0]
    else:
        value = quad(lambda u: u**(2 - power) / (u + x), 1, 2 * x,
                     weight="cauchy", wvar=x)[0]
        value += quad(lambda u: u**(2 - power) / (u**2 - x**2), 2 * x, np.inf)[0]
    return (power - 1) * value


def shell_contributions(energy):
    return {s: -g * shell_formula(energy / edge) for s, (edge, g) in shells.items()}


energy_high = 17.5
for energy in (photon_keV, energy_high):
    for edge, strength in shells.values():
        x = energy / edge
        assert abs(shell_formula(x) - shell_quadrature(x)) < 1e-6
parts = shell_contributions(photon_keV)
fp_model = sum(parts.values())
fp_without_L = parts["K"] + parts["M"]
fp_high = sum(shell_contributions(energy_high).values())
assert abs(fp_model - fp_hf) < 1.0       # rough model: sign and size only
assert abs(fp_without_L) < 1.0
assert abs(fp_high) < 0.5 * abs(fp_model)

# --- Round trip: known density -> plasma frequency -> total reflection -> density ---
rho_known = 9000.0
omega = 2 * np.pi * sc.c / wavelength
N_known = rho_known * sc.N_A / M
n2_minus_1 = -N_known * F_disp * sc.e**2 / (sc.epsilon_0 * sc.m_e * omega**2)


def lossless_reflectivity(theta):
    s = np.sqrt(np.sin(theta)**2 + n2_minus_1 + 0j)
    return abs((np.sin(theta) - s) / (np.sin(theta) + s))**2


low, high = np.radians(0.1), np.radians(1.0)
for _ in range(60):
    mid = (low + high) / 2
    if lossless_reflectivity(mid) > 1 - 1e-6:
        low = mid
    else:
        high = mid
rho_back = density(low, F_disp)
rho_back_Z = density(low, F_Z)
# Small-angle expansion leaves a relative error of order theta_c^2.
assert abs(rho_back / rho_known - 1) < 1e-4
assert rho_back_Z < rho_known
assert abs(rho_back_Z / rho_known - F_disp / (F_disp - fp_hf)) < 1e-4

# --- Worked example ---
theta_deg = 0.390
theta_c = np.radians(theta_deg)
delta = theta_c**2 / 2
electron_density = np.pi * theta_c**2 / (r_e * wavelength**2)
rho = density(theta_c, F_disp)
rho_Z = density(theta_c, F_Z)
deficit = 100 * (1 - rho_Z / rho)
assert rho_Z < rho
rho_fp_minus7 = density(theta_c, F_disp - 1)
rho_fp_minus5 = density(theta_c, F_disp + 1)
assert rho_Z < rho_fp_minus5 < rho < rho_fp_minus7

# --- Neglected effects ---
angle_error = 100 * (density(np.radians(theta_deg + 0.005), F_disp) / rho - 1)
oxygen_fp = 0.05
oxygen_shift = 100 * (density(theta_c, F_disp + 2 * oxygen_fp) / rho - 1)
rho_deficient = density(theta_c, Z_hf + fp_hf + 1.9 * Z_o, M_hf + 1.9 * M_o)
stoich_shift = 100 * (rho_deficient / rho - 1)
beam_mm = 0.1
footprint = beam_mm / np.sin(theta_c)
beta = delta * fpp_hf / F_disp
N_si = 2330.0 * sc.N_A / 28.09e-3
delta_si = r_e * wavelength**2 * N_si * 14 / (2 * np.pi)
beta_si = delta_si * 0.3 / 14
thickness, roughness = 30e-9, 0.5e-9


def half_height_error(absorption, film=False, points=8001):
    """Percent density error when the angle with R = 1/2 is taken as theta_c."""
    theta = np.radians(np.linspace(0.30, 0.50, points))
    q0 = k0 * np.sin(theta)
    qf = k0 * np.sqrt(np.sin(theta)**2 - 2 * delta + 2j * absorption)
    r = (q0 - qf) / (q0 + qf)
    if film:
        r = r * np.exp(-2 * q0 * qf * roughness**2)
        qs = k0 * np.sqrt(np.sin(theta)**2 - 2 * delta_si + 2j * beta_si)
        back = (qf - qs) / (qf + qs) * np.exp(2j * qf * thickness)
        r = (r + back) / (1 + r * back)
    R = abs(r)**2
    i = int(np.argmax(R < 0.5))
    assert i > 0
    half = theta[i-1] + (R[i-1] - 0.5) / (R[i-1] - R[i]) * (theta[i] - theta[i-1])
    return 100 * ((half / theta_c)**2 - 1)


err_lossless = half_height_error(0.0)
err_absorbing = half_height_error(beta)
err_film = half_height_error(beta, film=True)
grid_shift = abs(err_film - half_height_error(beta, film=True, points=4001))
ratio_half = (np.sqrt(2) - 1)**2         # normal wavevector ratio at R = 1/2
assert abs(err_lossless - 100 * (1 / (1 - ratio_half**2) - 1)) < 0.02
assert err_absorbing < err_lossless
assert abs(err_film) < 5 and grid_shift < 0.01

print(f"wavelength: {wavelength*1e9:.4f} nm")
print(f"photon energy: {photon_keV:.3f} keV")
print(f"critical angle: {theta_deg:.3f} degrees = {theta_c*1e3:.4f} mrad")
print(f"delta: {delta:.4e} (dimensionless)")
print(f"molar mass of HfO2: {M*1e3:.2f} g/mol")
print(f"rough f' of Hf: {fp_hf:.1f} electrons")
print(f"f1 of Hf, corrected: {Z_hf+fp_hf:.1f} electrons; atomic number: {Z_hf}")
print(f"F corrected: {F_disp:.1f} electrons; F with Z: {F_Z:.1f} electrons")
print(f"effective electron density: {electron_density*1e-27:.1f} per nm^3")
print(f"HfO2 units, corrected: {electron_density/F_disp*1e-27:.2f} per nm^3")
print(f"density, corrected: {rho/1e3:.3f} g/cm^3 = {rho:.0f} kg/m^3")
print(f"density with Z: {rho_Z/1e3:.3f} g/cm^3 = {rho_Z:.0f} kg/m^3")
print(f"underestimate: {(rho-rho_Z)/1e3:.3f} g/cm^3, {deficit:.2f} percent")
print(f"density if f' = -5: {rho_fp_minus5/1e3:.3f} g/cm^3")
print(f"density if f' = -7: {rho_fp_minus7/1e3:.3f} g/cm^3")
print(f"oscillator response at E/edge = {w:.4f}, time domain: {response_time:.3f}")
print(f"oscillator response, undamped formula: {response_formula:.3f}")
for name, (edge, strength) in shells.items():
    print(f"shell {name}: edge {edge:.1f} keV, strength {strength:.1f}, "
          f"f' part {parts[name]:+.2f} electrons")
print(f"spectrum power in shell model: {power:.1f}")
print(f"shell-model f' at Cu K-alpha: {fp_model:.2f} electrons")
print(f"shell-model f' without L shells: {fp_without_L:+.2f} electrons")
print(f"shell-model f' at {energy_high:.1f} keV: {fp_high:+.2f} electrons")
print(f"round trip, true density: {rho_known/1e3:.4f} g/cm^3")
print(f"round trip, corrected inversion: {rho_back/1e3:.4f} g/cm^3")
print(f"round trip, inversion with Z: {rho_back_Z/1e3:.4f} g/cm^3")
print(f"density shift for +0.005 degree error: {angle_error:+.2f} percent")
print(f"density shift for oxygen f' = {oxygen_fp:.2f}: {oxygen_shift:+.2f} percent")
print(f"density shift for HfO1.9: {stoich_shift:+.2f} percent")
print(f"footprint of a {beam_mm:.1f} mm beam at theta_c: {footprint:.1f} mm")
print(f"rough f'' of Hf: {fpp_hf:.1f} electrons; beta/delta: {beta/delta:.4f}")
print(f"half-height density error, lossless half-space: {err_lossless:+.2f} percent")
print(f"half-height density error, absorbing half-space: {err_absorbing:+.2f} percent")
print(f"film thickness: {thickness*1e9:.0f} nm; roughness: {roughness*1e9:.1f} nm")
print(f"half-height density error, film on Si: {err_film:+.2f} percent")
print(f"shift of film error on doubling the grid: {grid_shift:.1e} percentage points")
print("all assertions hold")
```

Printed output:

```
wavelength: 0.1542 nm
photon energy: 8.040 keV
critical angle: 0.390 degrees = 6.8068 mrad
delta: 2.3166e-05 (dimensionless)
molar mass of HfO2: 210.49 g/mol
rough f' of Hf: -6.0 electrons
f1 of Hf, corrected: 66.0 electrons; atomic number: 72
F corrected: 82.0 electrons; F with Z: 88.0 electrons
effective electron density: 2172.4 per nm^3
HfO2 units, corrected: 26.49 per nm^3
density, corrected: 9.260 g/cm^3 = 9260 kg/m^3
density with Z: 8.628 g/cm^3 = 8628 kg/m^3
underestimate: 0.631 g/cm^3, 6.82 percent
density if f' = -5: 9.148 g/cm^3
density if f' = -7: 9.374 g/cm^3
oscillator response at E/edge = 0.8375, time domain: -2.343
oscillator response, undamped formula: -2.350
shell K: edge 65.4 keV, strength 1.0, f' part -1.01 electrons
shell L1: edge 11.3 keV, strength 1.0, f' part -1.33 electrons
shell L2: edge 10.7 keV, strength 1.2, f' part -1.67 electrons
shell L3: edge 9.6 keV, strength 2.4, f' part -3.84 electrons
shell M: edge 2.0 keV, strength 14.0, f' part +1.46 electrons
spectrum power in shell model: 2.5
shell-model f' at Cu K-alpha: -6.39 electrons
shell-model f' without L shells: +0.45 electrons
shell-model f' at 17.5 keV: -0.63 electrons
round trip, true density: 9.0000 g/cm^3
round trip, corrected inversion: 9.0001 g/cm^3
round trip, inversion with Z: 8.3865 g/cm^3
density shift for +0.005 degree error: +2.58 percent
density shift for oxygen f' = 0.05: -0.12 percent
density shift for HfO1.9: +0.22 percent
footprint of a 0.1 mm beam at theta_c: 14.7 mm
rough f'' of Hf: 5.0 electrons; beta/delta: 0.0610
half-height density error, lossless half-space: +3.03 percent
half-height density error, absorbing half-space: +0.16 percent
film thickness: 30 nm; roughness: 0.5 nm
half-height density error, film on Si: +1.27 percent
shift of film error on doubling the grid: 4.5e-06 percentage points
all assertions hold
```
